\section*{An Unchanged n-Channel Threshold Does Not Prove an Undamaged Oxide}

\section{The argument under review}

The argument runs as follows. An n-channel MOSFET is irradiated to 300 krad(SiO$_2$). Its threshold voltage is 0.82 V before and 0.82 V after. Charge in the oxide or at the Si/SiO$_2$ interface shifts the threshold; no shift is seen; therefore no charge was created, and the oxide is undamaged.

The first premise is sound for charge of one sign that does not lie close to the gate. The conclusion needs more: that the charges created cannot have opposite signs at the moment when the threshold is read. My comments examine that missing premise, and then ask which further readings would settle the matter.

\section{What the gate voltage records}

Let $x$ run from the gate ($x=0$) to the silicon ($x=t_{ox}$), and let $F(x)$ be the oxide field, positive toward the silicon. The damage consists of a volume charge $\rho(x)$ in the oxide and a sheet charge $Q_{it}$ in interface traps, both taken as laterally uniform. The substrate is p-type with uniform doping $N_A$. Its band bending is the surface potential $\psi_s$, and its total charge per area is $-|Q_s(\psi_s)|$.

Gauss's law at the interface says that the displacement entering the silicon, $|Q_s|$, exceeds that arriving from the oxide by the sheet charge:
\begin{equation}
|Q_s|-\epsilon_{ox}F(t_{ox})=Q_{it}
\quad\Rightarrow\quad
F(t_{ox})=\frac{|Q_s|-Q_{it}}{\epsilon_{ox}} .
\end{equation}
Inside the oxide $dF/dx=\rho/\epsilon_{ox}$, so
\begin{equation}
F(x)=F(t_{ox})-\frac{1}{\epsilon_{ox}}\int_x^{t_{ox}}\rho(x')\,dx' .
\end{equation}
The oxide voltage is the integral of $F$ from $0$ to $t_{ox}$. In the double integral, a charge at $x'$ is counted for every $x$ between $0$ and $x'$, that is, over a length $x'$. Hence
\begin{equation}
V_{ox}=t_{ox}F(t_{ox})-\frac{1}{\epsilon_{ox}}\int_0^{t_{ox}}x'\rho(x')\,dx'
=\frac{|Q_s|-Q_{it}-qN_{ot}}{C_{ox}},
\end{equation}
where $C_{ox}=\epsilon_{ox}/t_{ox}$ and
\begin{equation}
qN_{ot}=\int_0^{t_{ox}}\frac{x}{t_{ox}}\,\rho(x)\,dx .
\end{equation}
Thus $N_{ot}$ is an effective density: charge near the silicon counts almost fully, charge near the gate hardly at all. Adding the band bending and the flat-band voltage $V_{FB}$ of the undamaged device gives
\begin{equation}
V_G=V_{FB}+\psi_s+\frac{|Q_s(\psi_s)|-qN_{ot}-Q_{it}(\psi_s)}{C_{ox}} .
\label{gate}
\end{equation}

Threshold is taken at $\psi_s=2\phi_F$, where the surface electron density equals $N_A$. Here $\phi_F=V_T\ln(N_A/n_i)$, $V_T=kT/q$, and $n_i$ is the intrinsic density. I take the drain voltage to be well below $V_T$ throughout. The channel charge then depends on $\psi_s$ alone, so with mobility and drain voltage held fixed this is also a constant-current threshold. A larger drain voltage makes the trap filling vary along the channel, which moves the constant-current threshold of the damaged device by some tens of millivolts in the example below. Comparing devices at equal $\psi_s$ removes all undamaged terms from Eq.~(\ref{gate}):
\begin{equation}
\Delta V_G(\psi_s)=-\frac{qN_{ot}+Q_{it}(\psi_s)}{C_{ox}} .
\label{sum}
\end{equation}
The threshold reports a sum of two charges. Everything now depends on the sign of $Q_{it}$.

\section{The sign of the interface charge}

Holes trapped in the oxide make $N_{ot}$ positive. Interface traps have no fixed charge; they exchange electrons with the silicon. I adopt the usual simple model: traps below midgap are donor-like (neutral when filled, positive when empty), traps above midgap are acceptor-like (neutral when empty, negative when filled), and the density $D_{it}$ per area and energy is uniform across the gap.

In the p-type bulk the Fermi level lies $\phi_F$ below midgap, in eV. Band bending lowers midgap at the surface by $\psi_s$, so there the Fermi level lies $\psi_s-\phi_F$ above midgap. If this is positive, the acceptors between midgap and the Fermi level are filled. If it is negative, the donors between the Fermi level and midgap are empty. With a sharp step in occupancy both cases give
\begin{equation}
Q_{it}(\psi_s)=-qD_{it}(\psi_s-\phi_F).
\label{qit}
\end{equation}
With $D_{it}$ in cm$^{-2}$eV$^{-1}$, a potential in volts is read as the same number of eV, and $qD_{it}$ is then a capacitance per area. Inserting Eq.~(\ref{qit}) in Eq.~(\ref{sum}),
\begin{equation}
\Delta V_G(\psi_s)=\frac{q}{C_{ox}}\left[D_{it}(\psi_s-\phi_F)-N_{ot}\right],
\label{main}
\end{equation}
and at threshold
\begin{equation}
\Delta V_{th}=\frac{q}{C_{ox}}\left(D_{it}\phi_F-N_{ot}\right).
\label{vth}
\end{equation}
The missing premise is false in this model. The shift vanishes for every pair with $N_{ot}=D_{it}\phi_F$, of which the undamaged device is one member. One reading cannot fix two unknowns.

Cancellation is possible, not guaranteed. It requires traps that are negative at threshold, and amounts that happen to match. Nothing in the electrostatics forces the match.

\section{The numbers for a 20 nm oxide}

Take $t_{ox}=20$ nm, $N_A=10^{17}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$ and 300 K. Then $C_{ox}=0.1727\ \mu$F/cm$^2$ and
\begin{equation}
\phi_F=0.02585\ \mathrm{V}\times\ln 10^{7}=0.4167\ \mathrm{V}.
\end{equation}
An n$^+$ polysilicon gate gives $V_{FB}=-(0.56+0.4167)$ V $=-0.977$ V, with 0.56 eV for half the gap, and a threshold of 0.82 V before damage. Let irradiation create $D_{it}=10^{12}$ cm$^{-2}$eV$^{-1}$. The balancing oxide charge is $N_{ot}=4.167\times10^{11}$ cm$^{-2}$, and the two parts of the shift are
\begin{equation}
\mp\frac{1.602\times10^{-19}\times4.167\times10^{11}}{1.727\times10^{-7}}\ \mathrm{V}
\approx\mp0.387\ \mathrm{V}.
\end{equation}
Two shifts of nearly half the threshold voltage leave no visible trace in it.

A numerical solution with Fermi occupancy in place of the sharp step gives a net shift of $-0.09$ mV, and $-0.19$ mV when both densities are doubled. The small remainder can be derived. The thermal tail of filled traps above the Fermi level is cut off at the conduction band edge, which lies $0.56-0.4167=0.143$ eV higher. The missing part is the integral of the Fermi function beyond that edge,
\begin{equation}
kT\ln\left(1+e^{-0.143/0.02585}\right)\approx1.0\times10^{-4}\ \mathrm{eV}.
\end{equation}
Multiplied by $qD_{it}/C_{ox}=0.928$ V/eV, this is 0.09 mV less upward shift.

A control shows that the sign of the traps matters. If all traps were donor-like, those in the 0.143 eV above the Fermi level would be empty and positive at threshold, adding $-0.133$ V to the $-0.387$ V of the oxide charge. The numerical result is $-520$ mV. Such a device could not hide its damage.

\section{Evidence already contained in the transfer curve}

\subsection{The curve pivots}

Put the balance $N_{ot}=D_{it}\phi_F$ into Eq.~(\ref{main}):
\begin{equation}
\Delta V_G(\psi_s)=-\frac{qD_{it}}{C_{ox}}\left(2\phi_F-\psi_s\right).
\label{pivot}
\end{equation}
The curve has not stayed in place; it has turned about its threshold point. At $\psi_s=1.5\phi_F$ the shift is $-193$ mV. At $\psi_s=\phi_F$, where the surface Fermi level is at midgap and the traps are neutral, it is $-387$ mV, the full effect of the oxide charge.

Two limits help in reading other curves. With $D_{it}=0$ the whole curve moves rigidly to lower gate voltage. With $N_{ot}=0$ the midgap point stays fixed and the curve stretches about it.

\subsection{The subthreshold swing}

The swing $S$ is the gate voltage needed per decade of drain current. Below threshold, at fixed mobility and drain voltage, the current is proportional to the channel charge $Q_n$, so
\begin{equation}
S=\ln 10\;\frac{dV_G}{d\psi_s}\,\frac{d\psi_s}{d\ln Q_n}.
\end{equation}
Differentiating Eq.~(\ref{gate}) with Eq.~(\ref{qit}),
\begin{equation}
\frac{dV_G}{d\psi_s}=1+\frac{C_d+qD_{it}}{C_{ox}},\qquad
C_d=\frac{d|Q_s|}{d\psi_s}\approx\sqrt{\frac{q\epsilon_sN_A}{2\psi_s}} .
\end{equation}
The last form follows from the depletion charge $|Q_s|\approx\sqrt{2q\epsilon_sN_A\psi_s}$. At equal current $\psi_s$ is the same before and after, so the factor $d\psi_s/d\ln Q_n$ drops out of the ratio:
\begin{equation}
\frac{S_{after}}{S_{before}}=1+\frac{qD_{it}}{C_{ox}+C_d}.
\end{equation}
The fixed oxide charge is absent here, since it does not change with $\psi_s$. At $\psi_s=1.5\phi_F$ we have $C_d=0.115$ and $qD_{it}=0.160\ \mu$F/cm$^2$, which gives a ratio of $1+0.160/0.288\approx1.56$. The computed curves give 102 mV/decade before and 159 mV/decade after, a ratio of 1.55. The authors of the argument can look for this change in data they already have.

\subsection{Leakage at zero gate voltage}

At a fixed gate voltage below threshold, Eq.~(\ref{pivot}) says that the damaged device needs less gate voltage for a given $\psi_s$. Since $V_G$ rises with $\psi_s$, it therefore reaches a larger $\psi_s$. At $V_G=0$ the values are 0.3635 V before and 0.5221 V after.

To convert this to current, note that the electron density at potential $\psi$ is $(n_i^2/N_A)e^{\psi/V_T}$. Most of the channel lies within a few $V_T$ of the surface potential, where the field is nearly its surface value $F_s\approx\sqrt{2qN_A\psi_s/\epsilon_s}$. Hence
\begin{equation}
Q_n=q\int_0^{\psi_s}\frac{n(\psi)}{F(\psi)}\,d\psi
\approx\frac{qn_i^2V_T}{N_AF_s}\,e^{\psi_s/V_T}.
\end{equation}
The ratio of channel leakage after to before is then
\begin{equation}
e^{\Delta\psi_s/V_T}\sqrt{\frac{\psi_{before}}{\psi_{after}}}
=e^{0.1586/0.02585}\sqrt{\frac{0.3635}{0.5221}}\approx386 .
\end{equation}
The last digit is that of the unrounded inputs. Full integration of the channel charge gives 375, so the estimate is 3\% above it. This device, with its threshold unchanged, leaks several hundred times more through its channel. The factor depends steeply on the damage: balanced damage with $D_{it}=10^{11}$ cm$^{-2}$eV$^{-1}$ gives only about 2. It also grows with drain voltage, to about 560 at 1 V for the present device. In a measurement, junction leakage may cover the smaller current and reduce the apparent ratio.

\section{Situations in which the balance breaks}

\paragraph{A p-channel device.} In an n-type substrate the bulk Fermi level lies $\phi_F$ above midgap. At threshold $\psi_s=-2\phi_F$, so at the surface it lies $\phi_F$ below midgap, and the empty donors give $Q_{it}=+qD_{it}\phi_F$. For equal doping and equal damage,
\begin{equation}
\Delta V_{th}^{(p)}=-\frac{q}{C_{ox}}\left(N_{ot}+D_{it}\phi_F\right)=-773\ \mathrm{mV}.
\end{equation}
The same damage that cancels in one device adds in the other. Equal damage is an assumption: the two types are usually biased differently during irradiation, and the bias affects trapping.

\paragraph{Annealing.} Suppose that trapped holes are neutralised while the interface traps remain. By Eq.~(\ref{vth}) the n-channel threshold then rises, by 193 mV when half of $N_{ot}$ is gone and by 387 mV when all of it is. Repairing one kind of damage reveals the other.

\paragraph{Temperature.} Compare the damaged and undamaged devices, both at 400 K, with $N_{ot}$ and $D_{it}$ held fixed. The larger $n_i$, roughly $5\times10^{12}$ cm$^{-3}$, lowers $\phi_F$ to about 0.339 V (another common fit of $n_i(T)$ gives 0.337 V and moves the result below by about 2 mV), so fewer acceptors are filled at threshold:
\begin{equation}
\Delta V_{th}=0.928\times(0.339-0.4167)\ \mathrm{V}\approx-72\ \mathrm{mV}.
\end{equation}

\section{A measurement that separates the two charges}

At midgap Eq.~(\ref{main}) gives $\Delta V_{mg}=-qN_{ot}/C_{ox}$. Subtracting this from Eq.~(\ref{vth}) leaves $\Delta V_{th}-\Delta V_{mg}=qD_{it}\phi_F/C_{ox}$. Therefore
\begin{equation}
N_{ot}=-\frac{C_{ox}\,\Delta V_{mg}}{q},\qquad
D_{it}=\frac{C_{ox}\left(\Delta V_{th}-\Delta V_{mg}\right)}{q\,\phi_F}.
\end{equation}
The midgap current is here only $1.5\times10^{-7}$ of the threshold current, generally too small to read directly. The subthreshold line, logarithm of current against gate voltage, is extended to it instead.

To see what the extension costs, I computed curves for a second device with $N_{ot}=6\times10^{11}$ cm$^{-2}$ and $D_{it}=8\times10^{11}$ cm$^{-2}$eV$^{-1}$, and drew each line through the points at $10^{-2}$ and $10^{-4}$ of the threshold channel charge. The shifts are $\Delta V_{th}=-247.5$ mV and $\Delta V_{mg}=-555.8$ mV, so
\begin{align}
N_{ot}&=\frac{1.727\times10^{-7}\times0.5558}{1.602\times10^{-19}}\approx5.99\times10^{11}\ \mathrm{cm^{-2}},\\
D_{it}&=\frac{1.727\times10^{-7}\times0.3083}{1.602\times10^{-19}\times0.4167}\approx7.97\times10^{11}\ \mathrm{cm^{-2}eV^{-1}} .
\end{align}
The last digits are those of the unrounded inputs. Both lie within 0.5\% of the values put in. For this device the extrapolation is therefore harmless within the model; the relative error of $N_{ot}$ grows when the oxide charge is small beside the trap charge. The exercise does not test the assumption that $D_{it}$ is uniform and neutral at midgap.

\section{How far the model can be trusted}

The parameters are rough values for an older 5 V silicon technology. The oxide charge is plausible for the stated dose. One rad deposits $10^{-5}$ J/g; with a rough 2.2 g/cm$^3$ and 17 eV per electron--hole pair, 300 krad creates $4.85\times10^{12}$ pairs per cm$^2$ in 20 nm. If the trapped holes decay exponentially away from the silicon over 2 nm, their mean distance from it is 2 nm and their weight is $1-2/20=0.90$. The balance then needs $4.17\times10^{11}/0.90\approx4.6\times10^{11}$ trapped holes per cm$^2$, or 9.6\% of the pairs. The real fraction depends strongly on processing and bias. The profile is only illustrative: holes within roughly 2 to 3 nm of the silicon can be neutralised by electrons tunnelling from it within seconds to hours, so the charge that stays fixed lies deeper, has a smaller weight, and requires a larger fraction of the pairs. The chosen $D_{it}$ is high, roughly a hundred times that of a good fresh interface. Over the 1.12 eV gap it amounts to $1.1\times10^{12}$ traps per cm$^2$, or 23\% of the number of pairs; it is chosen to make the effect plain and is not derived from the dose. Real devices also break the assumption of a uniform density neutral at midgap: moving the neutral level up by 0.05 eV changes the threshold shift by $-46$ mV.

Other neglected effects change it as follows, each taken alone:
\begin{itemize}
\item a 20\% mobility loss, with threshold read at constant current: $+19$ mV;
\item a twofold spin degeneracy of the trap level: $+16$ mV if the filled state is the degenerate one, about $-17$ mV if the empty state is, as expected for an acceptor that is spin-paired when filled;
\item quantum confinement of the electrons at a (100) surface, with anisotropic masses, which raises $\psi_s$ at a given channel charge by about 29 mV: $+27$ mV.
\end{itemize}
These corrections are small beside the two 387 mV parts. They alter the value of $N_{ot}$ that gives balance, not the possibility of balance.

The definition of threshold matters more. Read at $10^{12}$ electrons/cm$^2$, well into inversion, the same device shows a shift of $+102$ mV in the classical model, because more acceptors are filled there; confinement would raise this value further. A statement that the threshold is unchanged should name the current at which it was read.

Two effects are negligible here. The surface electron density at threshold is 0.4\% of the effective density of states, so Boltzmann statistics suffice there. At 5 V the oxide field is at most about 2.7 MV/cm, for which the tunnel current through a defect-free oxide is far too small to measure. A rough estimate gives $10^{-32}$ A/cm$^2$, and modest changes in the assumed barrier and tunnelling mass move it by several orders of magnitude without making it matter. Slow traps just inside the oxide, lateral nonuniformity and leakage along the field oxide lie outside the model.

\section{Recommendation}

The conclusion should be withdrawn in its present form. What the data support, within the model, is $N_{ot}\approx D_{it}\phi_F$ if the threshold was read at $\psi_s=2\phi_F$; for a reading at another current, $\phi_F$ is replaced by $\psi_s-\phi_F$. To claim that neither interface traps nor a net oxide charge has built up, the authors should also show that the subthreshold swing is unchanged. If $D_{it}$ is uniform, that would bound it, and the unchanged threshold would then bound $N_{ot}$ as well. Even this would not prove the oxide undamaged: $N_{ot}$ is a weighted sum, so charges of opposite sign within the oxide can cancel in it, and charge close to the gate hardly enters it. Nor is a uniform $D_{it}$ assured: if the measured currents stop well above the midgap current, acceptors just above midgap can stay filled over the whole measured range and balance oxide charge with hardly any change of the swing there. The swing should therefore be followed over as much of the subthreshold range as the leakage floor allows, since each current probes the traps near one position of the Fermi level. If the swing has grown, the midgap shift gives the net oxide charge that the threshold concealed, provided the traps are neutral at midgap. Where that shift is found by extending the subthreshold line, $D_{it}$ must also be nearly uniform from midgap up to the Fermi-level positions used for the line; otherwise the result is only a rough estimate. The computed values used above are listed in the numerical output.

\section*{Computed values}
\begin{verbatim}
Oxide thickness: 20 nm
Acceptor doping: 1e+17 cm^-3
Intrinsic density, 300 K: 1e+10 cm^-3
Thermal voltage: 25.85 mV
Oxide capacitance: 0.1727 uF/cm2
Fermi potential phi_F: 0.4167 V
Flat-band voltage before damage: -0.9767 V
Threshold before damage: 0.82 V
Interface-trap density D_it: 1e+12 cm^-2 eV^-1
Balancing oxide charge N_ot: 4.167e+11 cm^-2
Oxide part of threshold shift: -386.7 mV
Trap part of threshold shift: 386.6 mV
Net threshold shift: -0.09 mV
Net shift, both damages doubled: -0.19 mV
Shift at midgap: -386.7 mV
Shift at psi = 1.5 phi_F: -193.3 mV
Control, all traps donor-like: -519.7 mV
Depletion capacitance at 1.5 phi_F: 0.1152 uF/cm2
Trap capacitance: 0.1602 uF/cm2
Swing before: 102.4 mV/decade
Swing after: 158.9 mV/decade
Swing ratio from curves: 1.552 
Swing ratio from formula: 1.557 
Surface potential at V_G=0, before: 0.3635 V
Surface potential at V_G=0, after: 0.5221 V
Channel leakage ratio from curves: 375 
Channel leakage ratio from formula: 386 
p-channel threshold shift: -773.2 mV
n-channel shift, half N_ot removed: 193.2 mV
n-channel shift, all N_ot removed: 386.6 mV
Midgap/threshold current ratio: 1.48e-07 
Second device, true N_ot: 6e+11 cm^-2
Second device, true D_it: 8e+11 cm^-2 eV^-1
Second device, threshold shift: -247.5 mV
Second device, midgap shift: -555.8 mV
Second device, recovered N_ot: 5.989e+11 cm^-2
Second device, recovered D_it: 7.973e+11 cm^-2 eV^-1
Oxide-charge decay length: 2 nm
Weight of that charge profile: 0.900 
Actual trapped holes needed: 4.63e+11 cm^-2
Rough dose: 300 krad(SiO2)
Pairs generated in oxide: 4.85e+12 cm^-2
Trapped fraction of pairs: 9.6 %
phi_F at 400 K: 0.339 V
Threshold shift at 400 K: -72.1 mV
Effect of 20% mobility loss: 18.6 mV
Effect of neutral level +0.05 eV: -46.5 mV
Effect of trap degeneracy 2: 16.4 mV
Shift at 1e12 electrons/cm2: 101.5 mV
Extra surface potential, confinement: 29.3 mV
Effect of confinement on shift: 27.2 mV
Surface electrons/N_c at threshold: 0.0037 
Largest oxide field at 5 V: 2.68 MV/cm
Tunnel current density at 5 V: 5.6e-33 A/cm2
\end{verbatim}
